\section*{Comment on charge sharing as the law of threshold roll-off}

\section{The argument under review}

The manuscript considers an n-channel MOSFET on a uniformly doped substrate and asks how its threshold voltage falls as the channel is shortened. It argues as follows: source and drain support part of the depletion charge under the gate; the gate supports the remaining trapezoid; the missing fraction is a fixed length divided by $L$; therefore the threshold shift is proportional to $1/L$, and a $1/L$ fit measures the junction geometry. The question for this report is whether the last inference follows from Poisson's equation.

I use these conventions. Depth $y$ is measured from the oxide--silicon interface, the gate lies at $y=-t$, and the channel occupies $0<x<L$. The potential $\psi$ is zero in the neutral substrate, and the gate voltage $V_G$ is measured from flat band. The net acceptor density is $N$, $v=k_BT/q$, $C_{ox}=\epsilon_{ox}/t$, and $\phi_B=v\ln(N/n_i)$. Source and drain are held at $V_{bi}$, and the drain bias is negligible. Carriers follow Boltzmann statistics. Threshold is the gate voltage at which the lowest surface potential along the channel equals $2\phi_B$.

\subsection{The long-channel reference}

With $r=(n_i/N)^2=e^{-2\phi_B/v}$, the hole and electron densities are $Ne^{-\psi/v}$ and $Nre^{\psi/v}$. Requiring neutrality at $\psi=0$, Poisson's equation in one dimension is
\begin{equation}
\psi''=\frac{qN}{\epsilon_s}\left[1-e^{-\psi/v}+r\left(e^{\psi/v}-1\right)\right].
\end{equation}
Multiply by $\psi'$ and integrate from the neutral substrate, where $\psi=\psi'=0$:
\begin{equation}
\frac{\psi'^2}{2}=\frac{qN}{\epsilon_s}\left[\psi+v(e^{-\psi/v}-1)+r(ve^{\psi/v}-v-\psi)\right].
\label{first}
\end{equation}
At $\psi=2\phi_B$ we have $e^{-\psi/v}=r$ and $re^{\psi/v}=1$. The bracket becomes $2\phi_B+vr-v+v-rv-2r\phi_B=2\phi_B(1-r)$: the thermal terms of holes and electrons cancel. Since $r\sim10^{-16}$ here, the surface field is $qNW/\epsilon_s$ with
\begin{equation}
W=\sqrt{\frac{2\epsilon_s(2\phi_B)}{qN}},\qquad
V_{T0}=2\phi_B+\frac{qNW}{C_{ox}}.
\end{equation}

\subsection{The trapezoid}

The manuscript models the junction edge as a quarter circle of radius $x_j$, surrounded by a depletion layer of thickness $W$. The outer circle reaches depth $W$ at a horizontal distance $x_j+\Delta$ from its centre, so
\begin{align}
(x_j+\Delta)^2+W^2&=(x_j+W)^2,\\
(x_j+\Delta)^2&=x_j^2+2x_jW,\\
\Delta&=x_j\left(\sqrt{1+2W/x_j}-1\right).
\end{align}
The trapezoid has parallel sides $L$ and $L-2\Delta$ and area $W(L-\Delta)$. Its charge divided by the channel length is $qNW(1-\Delta/L)$. Putting this into the long-channel threshold relation gives
\begin{equation}
\Delta V_T^{\rm share}=-\frac{qNW}{C_{ox}}\frac{\Delta}{L},\qquad L>2\Delta.
\label{share}
\end{equation}
The algebra is correct, and within this construction the inverse-length law is exact until the trapezoid closes. What needs examination is the use of a charge averaged over the channel to find a condition on the potential at one place.

\section{What Poisson's equation gives}

\subsection{How a disturbance from the ends decays}

Hold the gate at $V_{T0}$ and write $\psi=\psi_0(y)+u(x,y)$, where $\psi_0$ is the long-channel solution. Sufficiently far from the ends, $|u|\ll v$. The charge density then changes by $-(q/v)(p_0+n_0)u$, because raising the potential removes holes and adds electrons. To first order,
\begin{equation}
\nabla\cdot(\epsilon\nabla u)=g(y)u,\qquad g=\frac{q}{v}(p_0+n_0),
\end{equation}
with $g=0$ in the oxide. Insert $u=X(x)\varphi(y)$ and divide by $\epsilon X\varphi$. One side depends on $x$ and the other on $y$, so both equal a constant, called $1/\ell^2$:
\begin{equation}
X''=\frac{X}{\ell^2},\qquad
-(\epsilon\varphi')'+g\varphi=\frac{\epsilon}{\ell^2}\varphi .
\label{eigen}
\end{equation}
The gate voltage is fixed and the deep substrate is neutral, so $\varphi$ vanishes at both boundaries. Multiplying the second equation by $\varphi$ and integrating by parts gives
\begin{equation}
\frac1{\ell^2}=\frac{\int(\epsilon\varphi'^2+g\varphi^2)\,dy}{\int\epsilon\varphi^2\,dy}>0 .
\label{ray}
\end{equation}
Every vertical mode therefore grows or decays exponentially along the channel. The lowest eigenvalue has the longest decay length and survives farthest from the ends; from here on $\ell$ and $\varphi$ denote that mode.

The source contributes $a\varphi(y)e^{-x/\ell}$. The coefficient $a$ includes everything nonlinear that happens near the junction. Adding the equal contribution of the drain,
\begin{equation}
u=a\varphi\left[e^{-x/\ell}+e^{-(L-x)/\ell}\right]
=2a\varphi e^{-L/2\ell}\cosh\frac{x-L/2}{\ell}.
\end{equation}
This sum is a leading-order statement for long $L$, when each end is unaffected by the other. Its minimum is at mid-channel.

\subsection{From the barrier to the threshold}

The barrier has been lowered by the surface excess $u_m=2a\varphi(0)e^{-L/2\ell}$. A gate-voltage change $\Delta V_T$ moves the surface potential by $\Delta V_T/m$, where $m=dV_G/d\psi_s$. Restoring $\psi_s=2\phi_B$ requires $\Delta V_T/m+u_m=0$, hence
\begin{equation}
\Delta V_T=-A e^{-L/2\ell},\qquad A=2ma\varphi(0).
\label{exp}
\end{equation}
The change of $a$ with gate voltage enters at second order.

The factor $m$ also follows from \eqref{first}. Call its bracket $G$. The silicon charge satisfies $Q^2=2\epsilon_sqNG$, so $dQ/d\psi_s=\epsilon_sqNG'/Q$. At threshold $G'=1-r+(1-r)\simeq2$ and $Q=qNW$. Thus
\begin{equation}
m=1+\frac{1}{C_{ox}}\frac{dQ}{d\psi_s}
=1+\frac{2\epsilon_s t}{\epsilon_{ox}W}.
\end{equation}
Depletion charge supplies half of the second term and electrons the other half.

\subsection{The decay length in the depletion limit}

Now neglect mobile charge inside the depletion layer. Its lower edge can move, so a boundary condition must be derived. Near the edge $\psi_0=(qN/2\epsilon_s)(W-y)^2$. Let the disturbed edge be at $W+\delta$, where both potential and field vanish. The vertical field condition gives
\begin{equation}
\frac{qN}{\epsilon_s}\delta+\partial_yu=0
\quad\Rightarrow\quad
\delta=-\frac{\epsilon_s}{qN}\partial_yu ,
\end{equation}
so $\delta$ is first order in $u$. The potential condition is
\begin{equation}
\frac{qN}{2\epsilon_s}\delta^2+u(W)+\delta\,\partial_yu+\dots=0 .
\end{equation}
Apart from $u(W)$, all terms are of second order. Hence $u(W)=0$ at the undisturbed edge, to first order, although the edge itself moves.

Inside the layer $u$ obeys Laplace's equation. The mode that vanishes at the gate and at $W$ is
\begin{equation}
\varphi=\begin{cases}
b_1\sin[(y+t)/\ell], & -t<y<0,\\
b_2\sin[(W-y)/\ell], & 0<y<W.
\end{cases}
\end{equation}
Continuity of $\varphi$ and of $\epsilon\varphi'$ at $y=0$ requires
\begin{align}
b_1\sin(t/\ell)&=b_2\sin(W/\ell),\\
\epsilon_{ox}b_1\cos(t/\ell)&=-\epsilon_sb_2\cos(W/\ell).
\end{align}
Dividing the first by the second and clearing denominators,
\begin{equation}
\epsilon_s\tan(t/\ell)+\epsilon_{ox}\tan(W/\ell)=0,
\label{tan}
\end{equation}
with $\pi/2<W/\ell<\pi$ for the lowest mode when $t<W$. For a thin oxide set $W/\ell=\pi-\eta$. Then $\tan\eta=(\epsilon_s/\epsilon_{ox})\tan(t/\ell)$, and for small arguments $\eta\simeq\epsilon_st/(\epsilon_{ox}\ell)$. Therefore
\begin{equation}
\ell\simeq\frac1\pi\left(W+\frac{\epsilon_s}{\epsilon_{ox}}t\right).
\label{thin}
\end{equation}
As $t\to0$ the length tends to $W/\pi$, not to zero: a perfect gate still controls the silicon from one side, and the disturbance travels through the depletion layer beneath. Junction depth is absent from \eqref{tan}; it can affect the asymptotic roll-off through $A$ alone.

\section{A numerical comparison}

Take $N=5\times10^{17}$~cm$^{-3}$, $t=3$~nm of SiO$_2$, $x_j=40$~nm and $T=300$~K. With $n_i=10^{10}$~cm$^{-3}$ this gives $2\phi_B=0.917$~V, $W=48.7$~nm and $qNW/C_{ox}=0.339$~V, so $V_{T0}=1.255$~V from flat band. The source potential is $V_{bi}=1.018$~V.

For charge sharing, $\Delta=34.1$~nm, and \eqref{share} becomes
\begin{equation}
|\Delta V_T^{\rm share}|=\frac{0.339\times34.1}{L}\,{\rm V\,nm}
=\frac{11.6\ {\rm V\,nm}}{L}.
\end{equation}

For Poisson's equation, $\epsilon_st/\epsilon_{ox}=9.0$~nm, and \eqref{thin} gives $\ell=(48.7+9.0)/\pi=18.4$~nm. The tangent equation gives 18.2~nm. Solving \eqref{eigen} with the hole tail included gives 18.1~nm, and with electrons as well 17.7~nm. The last reduction has the sign required by \eqref{ray}: a non-negative addition to $g$ raises the lowest eigenvalue.

These values can be confronted with a numerical solution of the full nonlinear two-dimensional equation, including oxide, holes, electrons and junctions of finite depth. The junctions are rectangular blocks at $V_{bi}$, and the gate voltage is adjusted until the mid-channel surface reaches $2\phi_B$. The results, as magnitudes of the threshold reduction, are:

\begin{center}
\begin{tabular}{rrrr}
$L$ (nm) & Poisson (mV) & sharing (mV) & $Ae^{-L/2\ell}$ (mV)\\
80 & 108 & 145 & 132\\
100 & 65.0 & 116 & 74.9\\
130 & 29.3 & 89.0 & 32.1\\
180 & 7.48 & 64.3 & 7.78\\
240 & 1.41 & 48.2 & 1.42\\
320 & 0.148 & 36.1 & 0.148\\
400 & 0.0155 & 28.9 & 0.0154
\end{tabular}
\end{center}

The amplitude $A=1.27$~V is matched at 320~nm; $\ell=17.7$~nm comes from the vertical eigenvalue and is not fitted. The third digit of the Poisson column depends on the mesh: a finer one lowers the entries by about 1\% at 80 and 130~nm and by 2--3\% at 320 and 400~nm, and lowers $A$ to 1.24~V, while the decay length changes by only about 0.2\%. Between 320 and 400~nm the Poisson result falls by a factor of 9.6, charge sharing by 1.25. The decay length extracted from these two thresholds is 17.71~nm, against the eigenvalue's 17.66~nm.

The barrier argument can be followed on the same fields. At $V_G=V_{T0}$ and $L=320$~nm the mid-channel surface excess is $107.5\,\mu$V. The long-channel solution on the same mesh has $m=1.376$; the excess over the $1+18.0/48.7=1.370$ of the formula is discretisation error, and a converged mesh also lowers the surface excess by about 2\%. The product is $148\,\mu$V, the tabulated shift. At this length the whole vertical profile of the disturbance agrees with $\varphi(y)$ to within 0.2\% of its maximum.

At short lengths the single exponential is too large, by 9\% of the Poisson value at 130~nm and 23\% at 80~nm (about 8\% and 20\% on a converged mesh). There the disturbance is no longer small compared with $v=25.9$~mV, and faster-decaying modes may contribute. I have not separated these causes.

\subsection{Why a power-law fit can look acceptable}

From \eqref{exp}, the local exponent is
\begin{equation}
-\frac{d\ln|\Delta V_T|}{d\ln L}=\frac{L}{2\ell}.
\end{equation}
Near any chosen length $L_0$ an exponential resembles a power law with exponent $L_0/2\ell$, so data over a narrow range do not distinguish it from a power law whose exponent is free. Over a wide range they do. Between neighbouring table entries the Poisson exponent rises from 2.3 to 10.1; charge sharing requires 1 throughout. Extrapolating \eqref{exp}, an exponent of 1 would occur near $L=2\ell=35$~nm, well below the computed range and where the asymptotic form cannot be trusted.

\subsection{A second junction depth}

Reducing $x_j$ to 20~nm, with all else fixed, leaves the extracted decay length at 17.70~nm. At $L=320$~nm the roll-off falls to 0.48 of its former value. Charge sharing gives $\Delta=20(\sqrt{1+97.4/20}-1)=28.5$~nm and hence a ratio, from the unrounded lengths, of 0.83. In this example it therefore also understates the benefit of the shallower junction, although its rounded junction differs in shape from the rectangular one in the Poisson calculation.

\section{Where the inverse length comes from}

Let $f(x)$ be any disturbance caused by one end and decaying into the channel fast enough for its integral to be finite. Its average, with both ends included, is
\begin{equation}
\frac1L\int_0^L[f(x)+f(L-x)]dx
=\frac2L\int_0^Lf\,dx\longrightarrow\frac{2}{L}\int_0^\infty f\,dx .
\label{mean}
\end{equation}
The average falls as $1/L$ even when $f$ is exponential. The mean gate charge behaves in this way. At fixed $V_G=V_{T0}$, its loss divided by $C_{ox}$ and multiplied by $L$ is 5.95~V\,nm at both 320 and 400~nm. Over the same change of length the mid-channel excess drops from 107 to $11\,\mu$V. The 5.95~V\,nm should not be set against the 11.6~V\,nm of \eqref{share}, which assumes a fixed surface potential instead of a fixed gate voltage.

The faulty step can now be located. If the lateral field in the thin oxide is neglected, $V_G=\psi_s(x)+Q_G(x)/C_{ox}$ at every $x$, where $Q_G$ is the gate charge per area. Averaging and subtracting the minimum surface potential gives
\begin{equation}
V_G-\psi_{\min}=\frac{\langle Q_G\rangle}{C_{ox}}
+\left(\langle\psi_s\rangle-\psi_{\min}\right).
\end{equation}
The manuscript keeps the first term on the right and drops the second by taking the surface potential to be uniform. By \eqref{mean} both contain $1/L$ parts. These must cancel, because the same relation applied at mid-channel contains local quantities alone, whose end corrections are exponentially small.

\section{A threshold read from the current}

One defence of the manuscript deserves an answer: a threshold can also be read at a fixed value of current times $L$ divided by channel width $Z$. That reading does contain an inverse-length term.

At small drain bias $V_D$ and constant mobility $\mu$, the current is $I=\mu ZQ_i\,d\phi_n/dx$, where $Q_i(x)$ is the electron charge per area and $\phi_n$ the quasi-Fermi potential. Since $I$ does not depend on $x$, integration gives
\begin{equation}
\frac{IL}{\mu ZV_D}=\frac{L}{\int_0^Ldx/Q_i}.
\end{equation}
In the long-channel limit at threshold this equals $Q_{i0}$. At the same gate voltage in a finite channel, define
\begin{equation}
\delta L=\int_0^L\left(1-\frac{Q_{i0}}{Q_i}\right)dx .
\end{equation}
The normalised current is then $Q_{i0}/(1-\delta L/L)$. With $s=d\ln Q_i/dV_G$, the gate-voltage change that removes the surplus is, to first order in that change and with $\delta L$ held fixed,
\begin{equation}
\Delta V_{cc}=\frac1s\ln\left(1-\frac{\delta L}{L}\right)
\simeq-\frac{\delta L}{sL}\quad(L\gg\delta L).
\end{equation}

The two-dimensional fields give $\delta L=112$~nm at both 320 and 400~nm, and $s=27.5$~V$^{-1}$. At 400~nm,
\begin{equation}
\Delta V_{cc}=\frac{\ln(1-112.3/400)}{27.5\ {\rm V}^{-1}}=-12.0\ {\rm mV}.
\end{equation}
Solving again at the shifted gate voltage reduces the logarithmic current error from 0.330 to 0.004.

The size of $\delta L$ can be understood from the exponential mode. If $Q_i\simeq Q_{i0}e^{u/v}$ and the mode is extended to the junction, one end contributes, with $\alpha=a\varphi(0)/v=A/(2mv)$ and $z=\alpha e^{-x/\ell}$,
\begin{equation}
\int_0^\infty\left(1-e^{-\alpha e^{-x/\ell}}\right)dx
=\ell\int_0^\alpha\frac{1-e^{-z}}{z}dz\simeq\ell(\ln\alpha+0.577),
\end{equation}
for large $\alpha$. Here $\alpha=1.271/(2\times1.376\times0.02585)=17.9$, so two ends give $2\times17.7\times3.46=122$~nm, 9\% above the computed value.

This tail is not a minor correction: at 400~nm it is nearly 800 times the barrier shift. Nor does it rescue charge sharing. It arises because the end regions conduct well, its long-channel coefficient is $\delta L/s=4.1$~V\,nm instead of 11.6~V\,nm, and normalising with $L-\delta L$ removes it at this order. The manuscript must state which threshold it uses.

\section{Relation to real transistors}

The parameters are rough values for a bulk silicon transistor of the 130~nm generation; the 3~nm oxide is on the thick side for fast logic of that period, whose gates were also often shorter than 130~nm. At $L=70$~nm the two-dimensional model gives a roll-off of 136~mV where the single exponential gives 175~mV (171~mV with $A=1.24$~V), so the asymptotic law is only a rough guide there. The model's 29~mV at $L=130$~nm applies to negligible drain bias. With unequal end coefficients $a$ and $b$, the minimum of $ae^{-x/\ell}+be^{-(L-x)/\ell}$ is $2\sqrt{ab}\,e^{-L/2\ell}$. If the coefficients scale with junction potential, a 1.2~V drain bias multiplies the roll-off by $\sqrt{1+1.2/1.018}=1.48$, giving roughly 40~mV. This scaling underestimates the effect: the disturbance is driven by the junction potential less $\psi_0$, which rises by a larger fraction, and the nonlinear end regions need not scale in proportion. Solving the two-dimensional model with the drain at 1.2~V gives about twice the zero-bias roll-off, near 60~mV.

Real transistors of this kind usually have extra doping near the junctions. The vertical problem then varies along $x$, a single $\ell$ no longer describes the channel, and the threshold acquires a further length dependence, not sized here. Random dopant placement matters too. In a one-dimensional depletion estimate, which ignores lateral inhomogeneity, a dopant at depth $y$ shifts the threshold by $q(1-y/W)/(C_{ox}ZL)$; summing independent variances gives $\sigma=(q/C_{ox})\sqrt{NW/(3ZL)}$, or 9.6~mV for a $130\times130$~nm channel. The sub-millivolt entries of the table are thus statements about the model's mean behaviour, not about what one device would reveal.

At 400~K the smaller $\phi_B$ reduces $W$, and the tangent equation gives $\ell=17.0$~nm, about 6\% below its 300~K value, with the empirical $n_i\approx5.5\times10^{12}$~cm$^{-3}$ (17.3~nm if $n_i$ is scaled with a fixed gap). Near the source the electron density reaches $2.6\times10^{19}$~cm$^{-3}$, where Boltzmann statistics are inaccurate; this affects $A$, not the mid-channel eigenvalue. Quantum confinement places the lowest electron level roughly 90~meV above the band edge at the surface in a triangular-well estimate. It raises the gate voltage needed for a given electron density, and so the constant-current threshold, at all lengths, by about 70~mV when several subbands are counted; its effect on the roll-off was not calculated.

\section{Changes requested}

The manuscript should plot $\ln|\Delta V_T|$ against $L$ for a barrier-based threshold and compare the slope at large $L/\ell$ with $-1/(2\ell)$, using \eqref{tan} for $\ell$. This comparison holds for its uniformly doped substrate, and short channels depart from it: in the example above, the slope between 80 and 130~nm corresponds to a length of 19.2~nm, against 18.2~nm from \eqref{tan}. If it retains a constant-current threshold, it should determine $\delta L$ first. Equation \eqref{share} may stay as a geometrical estimate of shared charge, but the junction geometry inferred from its $1/L$ fit should be withdrawn.

\section*{Table of computed values}
\begin{verbatim}
doping 5.0e+17 cm^-3, n_i 1.0e+10 cm^-3, T 300 K
oxide 3.0 nm, junction depth 40 nm
relative permittivity: Si 11.7, oxide 3.9; gap 1.12 eV
thermal voltage 25.85 mV, 2*phi_B 0.9166 V
source potential V_bi 1.0183 V
depletion depth W 48.69 nm, qNW/C_ox 0.3389 V
long-channel V_T from flat band: grid 1.2557 V
long-channel V_T from first integral 1.2554 V
dV_G/dpsi_s at threshold 1.376
ell, tangent equation 18.179 nm
ell, diagonalised depletion problem 18.179 nm
ell, thin-oxide estimate 18.363 nm
ell, with hole tail 18.113 nm
ell, with holes and electrons 17.663 nm
ell, from 2D thresholds at 320 and 400 nm 17.711 nm
ell, same with 20 nm junction 17.704 nm
roll-off ratio, 20 to 40 nm junction 0.482
mode shape, largest deviation at 320 nm 0.0016
trapezoid cut Delta 34.13 nm per end
amplitude A matched at 320 nm 1.271 V
L (nm) | roll-off (mV): 2D Poisson | sharing | A exp(-L/2ell)
  80 | 107.7 | 144.56 | 132
 100 | 65.04 | 115.65 | 74.93
 130 | 29.31 | 88.96 | 32.05
 180 | 7.482 | 64.25 | 7.784
 240 | 1.406 | 48.19 | 1.424
 320 | 0.1479 | 36.14 | 0.1479
 400 | 0.01546 | 28.91 | 0.01537
local exponent of 2D roll-off between neighbouring lengths:
  2.26, 3.04, 4.20, 5.81, 7.83, 10.12
L 320 nm: mean gate-charge loss*L 5.952 V nm
  midpoint excess 107.47 uV, delta L 112.29 nm
L 400 nm: mean gate-charge loss*L 5.952 V nm
  midpoint excess 11.24 uV, delta L 112.29 nm
d ln Q_i/dV_G at threshold 27.54 1/V
constant-current shift at 400 nm -11.966 mV
  log current error: before 0.3295, after 0.00377
neglected: confinement energy 90 meV (m=0.92)
neglected: gate depletion at 1e20 cm^-3 4.6 mV
neglected: dopant scatter, 130 x 130 nm 9.6 mV
neglected: drain at 1.2 V, junction-potential scaling 1.48 (underestimates roll-off factor)
electron density at source edge 2.6e+19 cm^-3
oxide field at threshold 1.13 MV/cm
tunnelling exponent factor 10^-14.9 (3.1 eV, m=0.4)
at 400 K: 2*phi_B 0.819 V, ell 17.31 nm (tangent)
\end{verbatim}
